Wiberg indices in an undimerized half-filled p-sigma chain

**Question**

I am trying to understand bonding in phase-change tellurides through the simplest model: a straight, equally spaced chain with one p orbital per atom, pointing along the chain, and one electron in each orbital. I want the Wiberg bond index between nearest neighbours. My guess is 1/2, because each atom has one electron to share between two equal bonds, but I cannot get this from the Bloch states.

I have also read that the index vanishes between atoms an even number of spacings apart. That puzzles me, since every Bloch orbital is spread over the whole chain. How are both results derived, and do they survive when the two kinds of atom differ, or when the bonds become alternately short and long?

**Answer**

The guess of 1/2 has the right total but the wrong distribution. Part of each atom's bonding capacity goes to more distant atoms, and a direct calculation shows how much.

**Model and conventions**

Let φ_j be the p orbital on site j. I take these orbitals as orthonormal, with equal on-site energies set to zero, and keep nearest-neighbour hopping V. All orbitals point the same way, so the positive lobe of one faces the negative lobe of the next. Their in-phase combination is antibonding, which means V > 0. Electrons are independent, the temperature is zero, and each occupied orbital holds two electrons.

The spin-summed density matrix and the Wiberg index are

P(i,j) = 2 Σ_occ C_i C_j*

W(n) = |P(0,n)|².

With several orbitals per atom, one sums |P|² over all orbital pairs on the two atoms. On a cubic lattice with sigma hopping alone, the p_x, p_y and p_z chains do not mix. Two atoms on the same x axis are then linked through p_x alone, and the chain index is also the atom-atom index.

**The nearest-neighbour index**

For a ring of N sites, the Bloch orbitals have coefficients C_j = exp(ikj)/√N, where k is the wave number times the spacing. Each site has two neighbours, so

E(k) = V[exp(ik) + exp(−ik)] = 2V cos k.

N electrons fill N/2 of the N orbitals. The lower half of the band has cos k < 0, that is, π/2 < |k| ≤ π. For a long ring, (1/N)Σ_k becomes (1/2π)∫dk. The occupied set is symmetric in k, so the sine part of the exponential cancels:

P(0,n) = (2/2π) ∫_occ exp(−ikn) dk
= (2/π) ∫ from π/2 to π of cos(kn) dk
= [2/(πn)] [sin(πn) − sin(πn/2)]
= −2 sin(πn/2)/(πn), for n ≠ 0.

For n = 0 the integral gives P(0,0) = 1, one electron per site. For n = 1,

P(0,1) = −2/π
W(1) = 4/π² ≈ 0.405.

The minus sign says that neighbouring parallel orbitals enter out of phase, which is the bonding arrangement here. Squaring removes it.

For odd n, sin²(πn/2) = 1 and W(n) = 4/(π²n²). For nonzero even n, the sine is zero and so is W(n).

The spread of the Bloch orbitals does not prevent this, because their contributions have different signs. For n = 2, the integral of cos 2k is −1/2 from π/2 to 3π/4 and +1/2 from 3π/4 to π. The upper and lower parts of the occupied band cancel.

Half filling matters. If the occupied set were κ < |k| ≤ π, the same integral would give −2 sin(κn)/(πn), and the second-neighbour element would generally be nonzero.

**Where the guess of 1/2 goes wrong**

P is twice a projector, so P² = 2P. Its diagonal element reads

Σ_n |P(0,n)|² = 2P(0,0) = 2.

Removing the n = 0 term, which is 1, leaves

Σ_(n≠0) W(n) = 1.

Each atom therefore has a total index of one. The two nearest neighbours take 8/π², or 81%, and the rest goes to neighbours at odd distances of three or more spacings. Your guess would hold if nothing went beyond the nearest neighbours.

A smaller index does not imply a smaller band energy. Each bond enters the energy twice, as (i,j) and (j,i), and there is one bond per site:

E/N = 2V P(0,1) = −4V/π.

An isolated pair with the same V has P = −1 and W = 1, but its energy is −2V per pair, or −V per site. The chain has the lower band energy per site at fixed V, although each of its bonds has the smaller index.

**Checking with a finite ring**

Use N = 4m + 2 sites. The occupied wave numbers are k = π + 2πl/N with l = −m, …, m. Summing this geometric series gives

P(0,n) = (2/N)(−1)ⁿ sin(πn/2)/sin(πn/N).

Even n again gives zero. For n = 1, the expansion 1/sin²x = 1/x² + 1/3 + … with x = π/N gives

W(1) = 4/[N² sin²(π/N)] = 4/π² + 4/(3N²) + ….

Diagonalizing a ring of 102 sites gives N²[W(1) − 4/π²] = 1.3336, close to the predicted 4/3. Avoid rings with 4m sites for this check: they have two orbitals at zero energy but electrons for only one, so the closed-shell density matrix is not unique.

**Why the even indices vanish**

The integral shows that they vanish; a symmetry argument shows why. An occupied orbital has negative energy and contributes 2 to P, while an empty one contributes 0. If there is no orbital at zero energy,

P = 1 − sgn(H).

Let S change the sign of every orbital on an odd-numbered site. Each hopping joins an even site to an odd one, so

S H S = −H, and therefore S sgn(H) S = −sgn(H).

If sites i and j are both even or both odd, S leaves the (i,j) element unchanged. The equation then says that sgn(H)_ij equals its own negative, so it is zero, and P(i,j) = 0 for i ≠ j. In the infinite uniform chain, the zero-energy points k = ±π/2 have no weight in the integral.

This argument does not require equal hoppings. It does require equal on-site energies and hopping between opposite sublattices.

The uniform chain has additional protection from translation symmetry. Add second-neighbour hopping V₂ and write x = cos k. Then

E(x) − E(0) = 2Vx + 4V₂x² = 2x(V + 2V₂x).

For |V₂| < V/2 the bracket is positive, so the same k states are filled and all the indices are unchanged, even though S H S = −H no longer holds. Beyond that range the filled set can change. For V₂ = 0.7V the filled states are α < |k| < α + π/2. Equal energies at the two edges require cos α − sin α = −V/(2V₂), and squaring gives sin 2α = 1 − V²/(4V₂²) = 0.490. The integral of cos 2k over this window then gives W(2) = (4/π²) sin²2α ≈ 0.097. The program's 400-site ring gives 0.0995 because its wave numbers are discrete.

**When the two kinds of atom differ**

Now give even sites energy +D and odd sites −D. With H₀ for the hopping part, H = H₀ + DS. Since H₀S = −SH₀, the cross terms cancel in the square:

H² = H₀² + D².

Use sgn(H) = H/√(H²). The factor 1/√(H²) is even in H₀ and connects sites of the same sublattice. Hence H₀ supplies the odd-distance elements and DS the even ones. Starting from a +D site, with integrals over −π < k < π,

P(0,1) = −(1/2π) ∫ 2V cos²k / √(D² + 4V²cos²k) dk

P(0,2) = −(1/2π) ∫ D cos 2k / √(D² + 4V²cos²k) dk.

At D = 0 the first integral reduces to −(1/2π)∫|cos k|dk = −2/π, as it should. In the second, the denominator is smallest near |k| = π/2, where cos 2k = −1. The negative values get more weight, so P(0,2) is positive. Starting from a −D site reverses its sign but not its square.

Polarity thus opens second-neighbour sharing, but W(2) does not keep growing with it. For D much larger than V, expanding the square root gives, to leading order,

P(0,1) ≈ −V/D
P(0,2) ≈ V²/(2D²).

Then W(2) ≈ V⁴/(4D⁴), which falls back to zero in the strongly ionic limit.

**When the bonds alternate**

Let the short and long bonds have hoppings a and b, with a > b > 0, and equal on-site energies. The even indices stay zero by the sublattice argument. With k now the wave number times the two-site cell length, the hopping between the sublattices is h(k) = a + b exp(−ik), and the off-diagonal part of sgn(H) is h/|h|. Its elements within a cell and between adjacent cells give

P(short) = −(1/2π) ∫ (a + b cos k)/|h(k)| dk

P(long) = −(1/2π) ∫ (b + a cos k)/|h(k)| dk.

For b = 0 these are −1 and 0, an isolated bond and no bond. For a = b both return to −2/π.

**Numbers in the telluride regime**

Take rough round parameters: spacing 0.30 nm and V = 2.0 eV. The band energy is

−4 × 2.0 eV/π = −2.55 eV per site.

The index is 0.405 at 0.30 nm, zero at 0.60 nm and 0.045 at 0.90 nm. I now change one ingredient at a time, with the others held at their ideal values.

- **Polarity.** D = 1.0 eV gives W(1) = 0.351, a fall of 13% relative to 4/π², and W(2) = 0.020. The two sites hold 0.563 and 1.437 electrons. The total index is 2P(0,0) − P(0,0)² = 1 − 0.437² ≈ 0.81, so charge transfer has reduced the total sharing.

- **Bond alternation.** Take bonds of 0.285 and 0.315 nm and let the hopping vary as the inverse square of length. The short-bond hopping is 2.0 × (0.30/0.285)² = 2.216 eV, and the long-bond value is 1.814 eV. The indices become 0.643 and 0.209, about 59% above and 48% below 4/π².

- **Temperature.** At fixed geometry, V and half filling, W(1) falls by 0.014% at 300 K and 0.12% at 900 K. The even indices remain zero: P becomes 1 − tanh(H/2k_BT), where k_B is Boltzmann's constant, and tanh is odd like sgn.

- **Pi coupling.** A hopping of −0.4 eV between parallel orbitals on adjacent chains gives an atom-atom index of 0.397. The sigma part falls to 0.389, but the new pi links return about 0.008.

- **s orbitals.** On the single chain, add an s level 8 eV below the p level and two more electrons per atom, with neighbour hoppings V_ss = −1.0 eV and V_sp = 1.2 eV. The atom-atom W(1) rises by 2.9% to 0.417, and W(2) becomes 0.015.

- **On-site repulsion.** For U = 2.0 eV, the many-electron ground state of a ten-site ring has W(1) = 0.408, against 0.419 for the same ring without repulsion, a fall of 2.6% (the exact solution of the infinite chain gives 2.7%). The ring without repulsion is the fair reference, because its small size already raises the index above 4/π².

The s-orbital result limits what a nonzero even index can tell you. In this example, s-p mixing produces a W(2) of the same order as the chosen polarity does, with no difference between the atoms at all. A nonzero even index alone therefore does not identify a polar lattice.

**What this means for a real telluride**

GeTe is a useful comparison. Its two atoms supply six p electrons for six p orbitals, which is the half filling assumed here. However, its room-temperature crystal is both polar and distorted into shorter and longer bonds, and the uniform chain leaves out both features. Even the undistorted rock-salt structure has Ge and Te alternating along each chain, so its bonds are equal but its atoms are not. My bond lengths are in the rough range of that material; D, U and the hoppings are order-of-magnitude choices, not fitted values. Among the changes sized above, bond alternation moves the nearest-neighbour index most. These shifts were calculated separately and do not simply add: with D = 1.0 eV present as well, the same alternation gives 0.492 and 0.229 against 0.351 for equal bonds, a split of about +40% and −35% rather than +59% and −48%. Spin-orbit coupling, longer-range repulsion and the disorder of a real memory film are not included or sized. The value 4/π² is a reference for equal bonds and equal atoms, not a predicted measurement on a device.

The numerical output below gives the separate cases in more detail.

Numbers as computed

```
spacing = 0.300 nm; hopping V = 2.00 eV
4/pi^2 = 0.405285; ring size = 1002 sites
n=1, distance 0.30 nm: P=-0.63662, W=0.40529
n=2, distance 0.60 nm: P=0.00000, W=0.00000
n=3, distance 0.90 nm: P=0.21221, W=0.04503
n=4, distance 1.20 nm: P=0.00000, W=0.00000
n=5, distance 1.50 nm: P=-0.12733, W=0.01621
n=6, distance 1.80 nm: P=-0.00000, W=0.00000
ring W(1) = 0.405286
N^2*(W(1)-4/pi^2) at N=102: 1.3336
sum of all indices of one site = 1.00000
share of two nearest neighbours = 81.06 %
band energy per site = -2.5465 eV
W(2) with second-neighbour hopping 0.7 V = 0.0995
polarity D = 1.00 eV: W(1) = 0.3507, W(2) = 0.0199
  change of W(1) = -13.48 %
  electrons on +D, -D sites = 0.5630, 1.4370
bonds 0.285, 0.315 nm: hoppings 2.216, 1.814 eV
  W short = 0.6426, W long = 0.2094
  W(2) = 0.0000
T = 300 K: W(1) = 0.405229, loss = 0.0137 %
T = 900 K: W(1) = 0.404783, loss = 0.1238 %
pi hopping = -0.40 eV: atom index W(1) = 0.3972
  sigma part = 0.3889, pi part = 0.0084
  change of W(1) = -1.99 %
s level -8.0 eV, V_ss -1.0 eV, V_sp 1.2 eV
  atom index W(1) = 0.4171, W(2) = 0.0147
  change of W(1) = 2.91 %
repulsion U = 2.0 eV, ring of 10 sites
  W(1) without U = 0.4189, with U = 0.4078
  change due to U = -2.65 %
```
